# A semiconductor melt freezing on a cold plate: response to five changes

## Question

A deep model semiconductor melt at uniform temperature $T_\infty$ touches a flat plate from time $t=0$ on. The plate is held at $T_0$, below the melting temperature $T_m$, and a solid layer of thickness $s(t)$ grows on it.

The conditions are $T_0=$ 1100 K, $T_\infty=$ 1850 K and an observation time of 10 s. The material parameters are assumed:

| Assumed parameter | Value |
|---|---|
| melting temperature $T_m$ | 1700 K |
| density $\rho$ of solid and melt | 2500 kg/m³ |
| specific heat of solid, $c_s$ | 1000 J/(kg K) |
| specific heat of melt, $c_l$ | 1000 J/(kg K) |
| latent heat $L$ | 1800 kJ/kg |
| conductivity of solid, $k_s$ | 25 W/(m K) |
| conductivity of melt, $k_l$ | 50 W/(m K) |

One item is changed at a time, and all others keep their base values:

- **A.** The plate is held at 980 K.
- **B.** The melt starts at $T_m$, without superheat.
- **C.** The latent heat is 2160 kJ/kg, an assumed value.
- **D.** The conductivity of the melt is doubled.
- **E.** The conductivity of the solid is doubled.

For each change, predict the sign and the size of the effect on the layer thickness at the observation time. Then calculate the new thickness, and state how the time needed to reach a fixed thickness changes.

## Solution

### 1. The growth law

**Premises.** The melt fills the half-space $x>0$. Heat moves by conduction alone, along $x$. The properties are constant within each phase, the densities are equal, and the melt is at rest. The flat front at $x=s(t)$ is at $T_m$, and the solid touches the plate without thermal resistance.

Let $\alpha_s=k_s/(\rho c_s)$, $\alpha_l=k_l/(\rho c_l)$ and $\nu=\sqrt{\alpha_s/\alpha_l}$. Try $s=2\lambda\sqrt{\alpha_s t}$ with constant $\lambda$. The profiles

$$T_s=T_0+(T_m-T_0)\,\frac{\operatorname{erf}\!\big(x/2\sqrt{\alpha_s t}\big)}{\operatorname{erf}\lambda},\qquad
T_l=T_\infty-(T_\infty-T_m)\,\frac{\operatorname{erfc}\!\big(x/2\sqrt{\alpha_l t}\big)}{\operatorname{erfc}(\nu\lambda)}$$

solve the heat equation in their phases. They also meet the conditions at the plate, at the front and far away. What remains is the heat balance at the front,

$$k_s\frac{\partial T_s}{\partial x}-k_l\frac{\partial T_l}{\partial x}=\rho L\,\frac{ds}{dt}.$$

Insert the profiles and divide by $\rho L\sqrt{\alpha_s/(\pi t)}$. With the Stefan numbers $\mathrm{St}_s=c_s(T_m-T_0)/L$ and $\mathrm{St}_l=c_l(T_\infty-T_m)/L$ this gives

$$\underbrace{\frac{\mathrm{St}_s}{e^{\lambda^2}\operatorname{erf}\lambda}}_{P}-\underbrace{\frac{\mathrm{St}_l}{\nu\,e^{\nu^2\lambda^2}\operatorname{erfc}(\nu\lambda)}}_{Q}=\underbrace{\lambda\sqrt{\pi}}_{R}.$$

Here $P$ is the scaled heat current leaving the front through the solid, $Q$ is the current arriving from the melt, and $R$ is the release of latent heat.

### 2. The base case

The inputs give $\mathrm{St}_s=$ 0.333, $\mathrm{St}_l=$ 0.0833 and $\nu=$ 0.707. The root of the balance is $\lambda=$ 0.351, so the layer is 7.02 mm thick at the observation time. The three currents are $P=$ 0.775, $Q=$ 0.153 and $R=$ 0.622.

**Energy check.** Integrating the heat current at $x=0$ over time gives the heat taken up by the plate per area:

$$\frac{2k_s(T_m-T_0)\sqrt{t}}{\operatorname{erf}\lambda\,\sqrt{\pi\alpha_s}},$$

which is 44.5 MJ/m². The latent heat of the layer plus the sensible heat given up by both phases, integrated over the profiles, is 44.5 MJ/m². The two agree.

### 3. Rule for the sign

Two integral forms settle how the terms depend on $\lambda$:

$$e^{\lambda^2}\operatorname{erf}\lambda=\frac{2\lambda}{\sqrt\pi}\int_0^1 e^{\lambda^2(1-w^2)}\,dw,\qquad
e^{z^2}\operatorname{erfc}z=\frac{2}{\sqrt\pi}\int_0^\infty e^{-u^2-2uz}\,du .$$

The first rises with $\lambda$, so $P$ falls. The second falls with $z=\nu\lambda$, so $Q$ rises. Hence $H(\lambda)=P-Q-R$ decreases steadily. It runs from $+\infty$ to $-\infty$ and has one root.

**Sign rule:** a change that raises $H$ at the old $\lambda$ moves the root to a larger $\lambda$. A change that lowers $H$ moves it to a smaller one.

For changes of conductivity, one more fact is needed. Substituting $v=uz$ gives

$$z\,e^{z^2}\operatorname{erfc}z=\frac{2}{\sqrt\pi}\int_0^\infty e^{-v^2/z^2-2v}\,dv,$$

which rises with $z$. Since $Q=\mathrm{St}_l\,\lambda/(z\,e^{z^2}\operatorname{erfc}z)$, the current $Q$ at fixed $\lambda$ falls when $\nu$ rises.

### 4. Rule for the size

Differentiating the balance gives

$$D\equiv-\lambda H'(\lambda)=aP+bQ+R,$$

$$a=2\lambda^2+\frac{2\lambda e^{-\lambda^2}}{\sqrt\pi\operatorname{erf}\lambda},\qquad
b=\frac{2z e^{-z^2}}{\sqrt\pi\operatorname{erfc}z}-2z^2 .$$

The base case has $a=$ 1.17, $b=$ 0.240 and $D=$ 1.56. The monotonic behaviour found in section 3 means $0<b<1$.

If a parameter grows by a small fraction $\varepsilon$ and this changes $H$ at fixed $\lambda$ by $h\varepsilon$, the root moves by $\delta\lambda/\lambda=h\varepsilon/D$. The local exponents of the thickness $s=2\lambda\sqrt{\alpha_s t}$ follow:

| Parameter | Exponent of $s$ | Value |
|---|---|---|
| $T_m-T_0$ | $P/D$ | 0.496 |
| $T_\infty-T_m$ | $-Q/D$ | −0.0977 |
| $L$ | $-R/D$ | −0.398 |
| $k_l$ | $-(1-b)Q/(2D)$ | −0.0371 |
| $k_s$ | $\tfrac12+(1-b)Q/(2D)$ | 0.537 |

For $L$, both Stefan numbers vary as $1/L$, so $h=-(P-Q)=-R$. For the conductivities, $Q$ varies locally as $\nu^{\,b-1}$, while $\nu$ varies as $\sqrt{k_s/k_l}$. The extra $\tfrac12$ for $k_s$ comes from $\sqrt{\alpha_s}$ in $s$.

A parameter multiplied by $r$ is then estimated to multiply $s$ by $r^n$, where $n$ is its exponent. This estimate holds $n$ at its base value. The calculation solves the full balance again.

### 5. The five changes

**A. Colder plate**

*Reasoning.* A colder plate draws more heat through the solid. At the old $\lambda$, $P$ rises while $Q$ and $R$ stay the same, so the layer becomes thicker. The difference $T_m-T_0$ grows by the factor 1.20, and the exponent predicts a thickness factor of 1.095.

*Calculation.* With the new $\mathrm{St}_s=$ 0.400, the root is $\lambda=$ 0.384. The thickness factor is 1.094.

**B. No superheat**

*Reasoning.* The front no longer receives heat from the melt, so the layer becomes thicker. Because $H$ is linear in $\mathrm{St}_l$, removing the superheat raises $H$ at the old $\lambda$ by the whole of $Q$. One linear step gives the factor $1+Q/D=$ 1.098.

*Calculation.* With $\mathrm{St}_l=0$ the balance becomes

$$\lambda e^{\lambda^2}\operatorname{erf}\lambda=\frac{\mathrm{St}_s}{\sqrt\pi}.$$

Its root is $\lambda=$ 0.388, and the thickness factor is 1.106.

*Check by series.* For small $\lambda$, $\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=2\lambda^2+\tfrac43\lambda^4+\dots$. Inverting this gives

$$\lambda^2=\frac{\mathrm{St}_s}{2}\left(1-\frac{\mathrm{St}_s}{3}+\dots\right).$$

The two terms shown give $\lambda=$ 0.385.

**C. Larger latent heat**

*Reasoning.* Multiply the balance by $L$. The net heat drawn from the front at the old $\lambda$ is then unchanged, but each unit of new solid releases more heat. The layer becomes thinner. The latent heat grows by the factor 1.20, and the exponent predicts a thickness factor of 0.930.

*Calculation.* Both Stefan numbers are divided by 1.20. The root is $\lambda=$ 0.326, and the thickness factor is 0.929.

**D. Better-conducting melt**

*Reasoning.* The melt lies on the warm side of the front. Doubling $k_l$ divides $\nu$ by $\sqrt2$, which raises $Q$ at the old $\lambda$. More heat reaches the front, and the layer becomes thinner. The exponent predicts a thickness factor of 0.975.

*Calculation.* With $\nu=$ 0.500, the root is $\lambda=$ 0.340. The thickness factor is 0.970.

**E. Better-conducting solid**

*Reasoning.* If $\lambda$ stayed the same, doubling $k_s$ would multiply $s$ by $\sqrt2$. But $\nu$ also rises by $\sqrt2$, so $Q$ at the old $\lambda$ falls and $\lambda$ rises. The layer therefore gains more than the factor $\sqrt2$. The exponent predicts a thickness factor of 1.451.

*Calculation.* With $\nu=$ 1.00, the root is $\lambda=$ 0.359. Including $\sqrt{\alpha_s}$, the thickness factor is 1.445.

### 6. Summary of results

A fixed thickness $d$ is reached at $t_d=d^2/(4\lambda^2\alpha_s)$. If the thickness at fixed time changes by the factor $f$, the time to reach $d$ changes by $1/f^2$.

| Case | Predicted factor for $s$ | Calculated factor $f$ | New thickness (mm) | Factor for $t_d$ |
|---|---|---|---|---|
| A, colder plate | 1.095 | 1.094 | 7.68 | 0.836 |
| B, no superheat | 1.098 | 1.106 | 7.76 | 0.818 |
| C, larger $L$ | 0.930 | 0.929 | 6.52 | 1.159 |
| D, doubled $k_l$ | 0.975 | 0.970 | 6.81 | 1.064 |
| E, doubled $k_s$ | 1.451 | 1.445 | 10.1 | 0.479 |

All five signs are as predicted. Each predicted factor differs from the calculated one by less than 2 percent of the base thickness.

For equal small fractional changes about this base case, the thickness responds most strongly to $k_s$, followed in order by $T_m-T_0$, $L$, $T_\infty-T_m$ and $k_l$. The two conductivities act in opposite directions: the solid carries heat away from the front, while the superheated melt brings heat to it.